Random In-Plane Dipoles Give Half the Potential Variance of Normal Dipoles

**1. The question and the model**

Dipoles that point along the normal of a layer in a gate stack add a step to the mean potential. Dipoles lying in the plane of the layer, with random directions, add none. Each one still produces a potential in the channel, and the sum fluctuates from place to place. The size of that fluctuation has to be found from the variance.

Atomic units are used, with the potential of a unit charge written as 1/(εR) in a medium of relative permittivity ε. Point dipoles of moment p lie in one plane with areal density n. Their positions are independent and uniform, so the number in any area is Poisson distributed. The observer is a distance H below the plane, and r is the in-plane vector from a dipole to the observer, with R² = r² + H². Until Section 4 the medium is uniform.

Two layers are compared at the same n, p, H and ε. In the first, every dipole points upward, along the normal. In the second, each dipole lies in the plane at an independent, uniformly distributed angle. The potentials of one dipole at the observer are

φ⊥ = −pH/(εR³),  φ∥ = p r cos θ/(εR³),  (1)

where θ is the angle between the in-plane moment and r. An electron has energy −φ, which has the same variance as φ.

**2. From one dipole to the variance**

Take first a disc of area A holding N dipoles, and let V be the sum of their potentials. For one dipole, let g(s) be the average of exp(sφ) over position and angle. Independence gives ⟨exp(sV)⟩ = g^N at fixed N. Averaging over the Poisson distribution of N, with mean nA, gives

⟨exp(sV)⟩ = e^(−nA) Σ_N (nA g)^N/N! = exp[nA(g − 1)].  (2)

Since A(g − 1) = ∫⟨e^(sφ) − 1⟩ d²r, with the remaining average over angle, the logarithm of (2) is

ln⟨exp(sV)⟩ = n ∫ ⟨sφ + s²φ²/2 + s³φ³/6 + …⟩ d²r.  (3)

The coefficients of s, s²/2 and s³/6 in this logarithm are the mean, the variance and the third central moment of V. Hence

mean = n∫⟨φ⟩d²r,  σ² = n∫⟨φ²⟩d²r.  (4)

The disc may now grow without limit. For the normal dipoles,

mean = −(2πnpH/ε) ∫₀^∞ r dr/R³ = −2πnp/ε.  (5)

Above the layer the sign is reversed, so the total step is 4πnp/ε. For the in-plane dipoles the average of cos θ makes the mean zero in every disc. "Variance" must therefore be read as the spread about the mean: the mean square of the normal potential also contains the square of (5).

The variances need two radial integrals. With u = r² + H² and r dr = du/2,

∫₀^∞ r dr/R⁶ = ½∫_{H²}^∞ u⁻³ du = 1/(4H⁴),  (6)

∫₀^∞ r³ dr/R⁶ = ½∫_{H²}^∞ (u − H²)u⁻³ du = ½[1/H² − 1/(2H²)] = 1/(4H²).  (7)

Inserting (1) in (4), and using ⟨cos²θ⟩ = ½ for the in-plane case,

σ⊥² = n(p²H²/ε²)·2π·1/(4H⁴) = πnp²/(2ε²H²),  (8)

σ∥² = n(p²/ε²)·½·2π·1/(4H²) = πnp²/(4ε²H²) = ½σ⊥².  (9)

This is the stated result. The radial parts are equal once the factor H² in φ⊥² is included, and the half comes from the angle average. The standard deviations differ by √2.

A direct sampling of 40,000 Poisson configurations, with nH² = 0.3 and a disc of radius 15H, gave a variance ratio of 0.490. Cutting the disc at radius R_c removes a fraction of about 2H²/R_c² of the in-plane variance, here 0.9 percent. The remaining difference from 0.5 is about one percent, the size of the sampling error.

The two distributions are not rescaled copies of each other. From (3), the third central moment for normal dipoles has magnitude

n(pH/ε)³·2π∫₀^∞ r dr/R⁹ = 2πnp³/(7ε³H⁴).  (10)

Division by σ⊥³ gives a skewness of magnitude (2π/7)/[(π/2)^(3/2) H√n]. The in-plane skewness is zero, because reversing a moment is equally likely and changes the sign of φ. The skewness fades when many dipoles lie within an area H².

**3. The same half at every wavelength**

Let q be an in-plane wave vector of length q. For a unit charge at height h and in-plane position r_s, the wave component G of the potential obeys

ε(d²/dz² − q²)G = −4π e^(−iq·r_s) δ(z − h).  (11)

The decaying solution is A e^(−q|z−h|). Its slope jumps by −2qA, which must equal −(4π/ε)e^(−iq·r_s). Below the charge, therefore,

G = (2π/εq) e^(−iq·r_s) e^(−q(h−z)).  (12)

A dipole potential is the moment times the derivative of G with respect to the source position. If α is the angle between q and an in-plane moment,

φ⊥(q) = p ∂G/∂h = −qpG,  φ∥(q) = −i qp cos α G.  (13)

Both have magnitude (2πp/ε)e^(−qH) at the observer, apart from cos α. A normal dipole is a pair of charges displaced vertically and an in-plane dipole a pair displaced sideways. In Laplace's equation a wave varies at the same rate q in both directions, so the two displacements are equally effective.

By the argument behind (4), applied to two observers a distance ρ apart, the covariance is n∫φ(r)φ(r+ρ)d²r, averaged over angle. In wave form, for normal dipoles,

C⊥(ρ) = n∫ d²q/(2π)² |φ⊥(q)|² e^(iq·ρ) = (2πnp²/ε²)∫₀^∞ q e^(−2qH) J₀(qρ) dq.  (14)

Transforming (12) back to real space must return 1/(εR), which means

∫₀^∞ e^(−aq) J₀(qρ) dq = 1/√(a² + ρ²).  (15)

Minus the derivative of (15) with respect to a, at a = 2H, gives

C⊥(ρ) = 4πnp²H/[ε²(4H² + ρ²)^(3/2)],  C∥(ρ) = ½C⊥(ρ).  (16)

At ρ = 0 this returns (8) and (9). The covariance falls to half its initial value at ρ = 2H√(2^(2/3) − 1) ≈ 1.53H for both layers.

If the in-plane dipoles were all parallel but still Poisson placed, cos²α would remain inside the integral. At ρ = 0 the integral over the direction of q still gives ½, so the variance at a point is unchanged. At ρ ≠ 0 the covariance depends on direction. The isotropic form (16) thus requires the average of cos²α to be the same for every direction of q, which random angles ensure. Result (9) does not require it.

**4. Layers and screening below the dipoles**

Suppose that the dipoles lie in an isotropic material that extends uniformly upward, while below them there are flat layers, isotropic in the plane, that respond linearly. By (13), these layers receive the same wave e^(−q(h−z)) from either kind of dipole. What they reflect upward never returns. The potential at the observer is therefore multiplied by the same factor in both cases, and the half survives at every q.

For the example below, the semiconductor (ε₁) fills z < 0, an interlayer (ε₂) fills 0 < z < t, and the high-k film (ε₃) lies above, with the dipoles at h > t. Let the incident wave have amplitude I at z = t. The potentials are

C e^(qz) for z < 0,  a e^(qz) + b e^(−qz) for 0 < z < t,  I e^(q(z−t)) + B e^(−q(z−t)) for t < z < h.

Continuity of φ and of ε dφ/dz at z = 0 gives a + b = C and ε₂(a − b) = ε₁C, so

a = C(ε₂ + ε₁)/(2ε₂),  b = C(ε₂ − ε₁)/(2ε₂).  (17)

At z = t the conditions are I + B = a e^(qt) + b e^(−qt) and ε₃(I − B) = ε₂[a e^(qt) − b e^(−qt)]. Multiplying the first by ε₃ and adding the second removes B:

2ε₃I = (ε₃ + ε₂)a e^(qt) + (ε₃ − ε₂)b e^(−qt).  (18)

With (17) and |I| = (2πp/ε₃)e^(−q(h−t)), the amplitude at depth c in the semiconductor is 2πp T(q)e^(−qH), where H = h + c and

T(q) = 4ε₂/[(ε₃+ε₂)(ε₂+ε₁) + (ε₃−ε₂)(ε₂−ε₁)e^(−2qt)].  (19)

For equal permittivities T = 1/ε. In general 1/ε in (14) is replaced by T(q) inside the integral.

Channel electrons can be treated as a sheet at depth c whose charge changes by −Πφ. If S(q) is the potential at the sheet per unit sheet charge, then φ = φ_ext − ΠSφ, or

φ = φ_ext/(1 + ΠS),  S = (2π/ε₁q)(1 + M e^(−2qc)).  (20)

Here M is the reflection of an upward wave by the interlayer and film. In the interlayer, matching at z = t makes the ratio of downward to upward wave at z = 0 equal to β = e^(−2qt)(ε₂−ε₃)/(ε₂+ε₃). Matching at z = 0 then requires (1−M)/(1+M) = (ε₂/ε₁)(1−β)/(1+β), hence

M = [(ε₁−ε₂) + (ε₁+ε₂)β]/[(ε₁+ε₂) + (ε₁−ε₂)β].  (21)

For one subband with g valleys and density-of-states mass m, spin included, the density of states is gm/π. Integrating it with the Fermi function gives N = N₀ ln(1 + e^(μ/kT)), where N₀ = gmkT/π and μ is measured from the subband edge. Differentiating,

Π = dN/dμ = (N₀/kT)(1 − e^(−N/N₀)).  (22)

This is the response to a slowly varying potential. Using it at every q overstates the screening of short waves, which makes the 300 K dipole deviations in Section 7 about 6 percent too small. Treating the channel as a sheet is a larger error, because a layer of finite thickness has a smaller S(q) and screens less; Section 7 gives its size. With the uniform material above the dipoles, screening changes both variances, but not their ratio.

**5. What lies behind the dipoles matters**

Now let a flat boundary lie a distance D above the dipoles. It sends back a fraction r_b of an upward wave. The returning wave has travelled an extra distance 2D, so the downward wave from a charge is multiplied by 1 + x, with x = r_b e^(−2qD). When h is raised with the boundary fixed, the direct wave weakens and the returning one grows. The derivative in (13) therefore brings 1 − x for a normal dipole and 1 + x for an in-plane one. Later reflections between the boundary and the layers below are common to both. At each q the ratio of squared amplitudes is

½[(1 + x)/(1 − x)]².  (23)

A metal gate has r_b = −1, and (23) becomes ½tanh²(qD). The image of an in-plane dipole opposes it, while the image of a normal dipole reinforces it. In a uniform medium below the gate, integrating q e^(−2qH)(1 ± e^(−2qD))² gives

σ∥²/σ⊥² = ½[H⁻² − 2(H+D)⁻² + (H+2D)⁻²]/[H⁻² + 2(H+D)⁻² + (H+2D)⁻²].  (24)

For D ≫ H this tends to ½. For D ≪ H the numerator bracket is a second difference, D²·6/H⁴, and the denominator tends to 4/H², so the ratio falls to 3D²/(4H²).

A dielectric boundary with |r_b| < 1 and r_b negative has a weaker effect than a metal at the same distance, but it can lie much closer to the dipoles. For dipoles in ε₂ below a thick film of ε₃, the matching used for β gives r_b = (ε₂−ε₃)/(ε₂+ε₃). If they touch the film, D = 0 and (23) becomes

½(ε₂/ε₃)².  (25)

For dipoles close to the interface, the side on which they sit thus decides whether the half applies. Deeper in the lower material, at D ≫ H, x is small for the waves that matter and the ratio returns to ½.

**6. Placement and finite length**

Let dipoles occupy lattice sites independently with probability f. If u_i is the potential of a normal dipole on site i, the occupation variance f(1 − f) gives σ⊥² = f(1 − f)Σu_i². For in-plane dipoles the angle average removes the mean at each site, leaving σ∥² = fΣ⟨v_i²⟩, where v_i is the in-plane potential. When the spacing is small compared with H, the sums become the integrals of Section 2, and

σ∥²/σ⊥² = ½/(1 − f).  (26)

Exclusion makes the normal layer more even, but leaves the random signs of the in-plane potentials. At f = ½ the variances should be equal. Sampling 16,000 configurations on a 37 by 37 lattice of spacing H/1.5 gave a ratio of 0.99. The exact sums give 0.978 for this patch and 0.988 for a very large lattice of the same spacing; the finite patch and the coarse spacing each cost about one percent, and the rest is sampling scatter.

Next replace each point dipole by charges ±1 a distance d apart, centred in the plane, so that p = d. Take ε = 1, since ε cancels in the ratio. For normal dipoles, squaring the difference of two waves (12) gives

σ⊥² = 2πn∫₀^∞ [e^(−q(2H−d)) − 2e^(−2qH) + e^(−q(2H+d))] dq/q = −2πn ln(1 − d²/4H²).  (27)

The integral follows from ∫₀^∞(e^(−aq) − e^(−bq))dq/q = ln(b/a), applied to the two differences. For in-plane dipoles the squared difference of phases is 2(1 − cos q·d), with angle average 2[1 − J₀(qd)]. Let K(a) = ∫₀^∞[1 − J₀(qd)]e^(−aq)dq/q. By (15), dK/da = −1/a + 1/√(a² + d²), and K vanishes at large a, so K = ln{[a + √(a² + d²)]/(2a)}. At a = 2H,

σ∥² = 4πn ln{[2H + √(4H² + d²)]/(4H)}.  (28)

With w = d²/4H², the logarithms expand to σ⊥² ≈ 2πn(w + w²/2) and σ∥² ≈ πn(w − 3w²/8). The ratio is ½(1 − 7w/8) to first order in w.

**7. A silicon carbide gate stack**

Consider a SiC channel under 1 nm of SiO₂ and 30 nm of Al₂O₃, with rough permittivities 10, 3.9 and 9. The dipoles lie 0.2 nm inside the Al₂O₃ and the channel centroid is 1.5 nm deep, so H = 1 + 0.2 + 1.5 = 2.7 nm. Take n = 5×10¹³ cm⁻² and p = 1 e angstrom, for which np² = 0.005 in atomic units. First set ε = 9 everywhere. With H equal to 51.0 bohr, (8) gives

σ⊥ = √(π·0.005/2)/(9·51.0) = 0.000193 hartree = 0.00525 eV,

and (9) gives σ∥ = 0.000136 hartree = 0.00371 eV. The mean step of the normal layer is 0.10 eV, while that of the in-plane layer is zero. The covariance halves at 4.1 nm, and the normal skewness has magnitude 0.24.

With the actual layers, but no gate or screening, the deviations are 0.0045 and 0.0032 eV, and the variance ratio is still 0.5. They are lower because T(q) falls from 2/(ε₁+ε₃) = 0.105 at small q to 0.087 at large q, always below 1/9.

For a channel density of 10¹² cm⁻², mass 0.4 and three valleys, screening at 300 K reduces the deviations to 0.0021 and 0.0015 eV. At 450 K they are 0.0025 and 0.0018 eV. Here N/N₀ is 0.08 and 0.05, so Π is close to N/kT and weakens with heat. At this low channel density, a centroid only 1.5 nm deep implies a heavily doped body, with roughly 6×10¹² to 8×10¹² cm⁻² of depletion charge for a quantization mass between 0.4 and 0.29 (1×10¹⁸ to 2×10¹⁸ acceptors per cm³ at 3 V of band bending). In a lightly doped body, with 10¹⁶ cm⁻³ or less, the mean depth at 300 K exceeds 3 nm, part of the electrons occupy higher subbands, and the deviations are smaller. Spreading the channel density as z²e^(−3z/c), where z is now depth, raises the unscreened deviations to 0.0048 and 0.0034 eV, because the average of e^(−qz) exceeds its value at the mean depth. This average is common to both orientations. The spread also weakens the screening: with this profile and a q-dependent response, the 300 K deviations are about 0.0028 and 0.0020 eV, so the sheet values above are 20 to 25 percent too small, while the ratio stays ½.

The corrections to the ratio, each taken alone and without screening, are as follows.

- The metal gate, 29.8 nm above the dipoles, lowers it to 0.484, or 3 percent below one half. Screening at 300 K would bring it back to 0.499, because it suppresses the long waves that the gate affects most.
- Exclusion on sites 0.3 nm apart gives f = 0.045 and raises it to 0.524.
- A dipole length of 1 angstrom lowers it to 0.49985.
- Moving the dipoles to 0.2 nm inside the SiO₂, with p unchanged, lowers it to 0.12. In contact with the Al₂O₃, (25) gives 0.094.

The layer thicknesses, permittivities, dipole density and moment are rough choices, not measured values. Real interfaces also hold charge: for a rough density of 10¹² cm⁻² at the SiC surface, the model with gate and 300 K screening gives a deviation of 0.019 eV, about nine times the screened normal-dipole value. A spread channel with a q-dependent response raises it to about 0.024 eV and leaves the factor between eight and nine. That is close to the thermal energy of 0.026 eV, so linear screening makes it only an estimate. In such a device the factor of two between orientations would be hidden in the total disorder. Of the changes listed above, the side of the oxide interface on which the dipoles lie alters the ratio most, and a continuum permittivity is crude at 0.2 nm from that interface.

Independent angles are also an assumption. At the mean nearest-neighbour distance of 0.71 nm, the head-to-tail coupling 2p²/(εR³) in uniform Al₂O₃ is 0.009 eV, about a third of the thermal energy at 300 K; the nearby SiO₂ raises it somewhat. In a Poisson layer about a third of the dipoles have a neighbour within 0.5 nm, where this coupling reaches the thermal energy. Dipoles free to turn would therefore be correlated; the model suits dipoles whose directions are fixed by random local bonding. The numerical output below gives most of these values to more digits.

Numbers as computed

```
Dipole density: 5e+13 cm^-2
Dipole moment: 1 e angstrom
SiO2 interlayer thickness: 1 nm
Dipole distance inside Al2O3: 0.2 nm
Channel centroid depth in SiC: 1.5 nm
Al2O3 thickness: 30 nm
Dipole-to-channel distance H: 2.7 nm
Dipole-to-gate distance D: 29.8 nm
Permittivities SiC, SiO2, Al2O3: 10.0, 3.9, 9.0
Mean potential-energy step, size: 0.1005 eV
Uniform medium, normal sigma: 0.005252 eV
Uniform medium, in-plane sigma: 0.003713 eV
Uniform normal sigma converted: 0.000193 hartree
Uniform in-plane sigma converted: 0.0001365 hartree
Distance where covariance halves: 4.139 nm
Poisson sampling: density times H^2: 0.3
Poisson sampling: variance ratio: 0.4898
Half-filled lattice sampling: variance ratio: 0.99
Layered stack, normal sigma: 0.004542 eV
Layered stack, in-plane sigma: 0.003212 eV
Layered stack, variance ratio: 0.5
With metal gate, variance ratio: 0.4838
Dipoles 0.2 nm inside SiO2 instead, variance ratio: 0.1229
Dipoles touching Al2O3 from SiO2, ratio: 0.09389
Site spacing for exclusion estimate: 0.3 nm
Site occupancy: 0.045
With site exclusion, variance ratio: 0.5236
With finite dipole length, variance ratio: 0.49985
Normal-dipole skewness, size: 0.2388
Channel electron density: 1e+12 cm^-2
Channel mass and valleys: 0.4 electron masses, 3
Temperatures: 300 K, 450 K
Degeneracy measure N/N0, lower temperature: 0.07717
Degeneracy measure N/N0, higher temperature: 0.05144
Screened normal sigma, lower temperature: 0.002123 eV
Screened in-plane sigma, lower temperature: 0.001501 eV
Screened normal sigma, higher temperature: 0.002497 eV
Screened in-plane sigma, higher temperature: 0.001766 eV
Spread channel, unscreened normal sigma: 0.004849 eV
Spread channel, unscreened in-plane sigma: 0.003429 eV
Thermal energy, lower temperature: 0.02585 eV
Mean nearest-neighbour distance: 0.7071 nm
Dipole coupling at that distance: 0.009051 eV
Interface charge density: 1e+12 cm^-2
Interface-charge sigma, gated and screened: 0.01874 eV
```
